# When a dative bond dissociates to neutral closed-shell fragments, part 2

When the dative bond between a donor D and an acceptor A is stretched, do the fragments end neutral or as ions, and are they closed-shell? The example is H$_3$N–AlH$_3$, with D = NH$_3$ and A = AlH$_3$. The pair is in the gas phase, and the nuclei of each fragment stay together. $R$ is the distance between the fragments. Formulas are in atomic units (hartree, bohr).

The neutral fragments have $N_D$ and $N_A$ electrons, and $E_D(n)$ and $E_A(n)$ are the lowest energies of the isolated fragments with $n$ electrons. The ionisation energy of D and the electron affinity of A are

$$I=E_D(N_D-1)-E_D(N_D),\qquad A_e=E_A(N_A)-E_A(N_A+1).$$

An unbound electron may leave and carry no energy, so $A_e=0$ if the anion is unbound. Both quantities are adiabatic when each fragment is relaxed, and vertical when it is held rigid.

Let $E_q$ be the energy at infinite separation after $q$ electrons have moved from D to A, with $E_0$ for the neutral pair. With $I_k$ and $A_k$ the successive ionisation energies of D and affinities of A,

$$E_q-E_0=\sum_{k=1}^{q}(I_k-A_k),\qquad q>0 ,$$

$$E_1-E_0=I-A_e .$$

The reverse transfer costs $I(\mathrm A)-A_e(\mathrm D)$. The ground state tends to the lowest channel. The criterion is that for $I>A_e$ the neutral pair lies below D$^+$ + A$^-$, and for $I<A_e$ the order is reversed. A neutral closed-shell limit also requires that no other transfer is favourable and that both neutral fragments have closed-shell singlet ground states.

For a bound anion, the ion pair at large $R$ has the energy, relative to $E_0$,

$$\Delta(R)=I-A_e-\frac1R .$$

For $I>A_e$ it crosses the neutral pair at

$$R_c=\frac{1}{I-A_e}.$$

An ion pair formed from closed-shell fragments has two unpaired electrons, in orbitals $a$ and $b$ on different fragments. Its singlet and triplet become degenerate as the overlap vanishes. In a covalent bond such as C–C in ethane, the neutral fragments are radicals.

## A two-electron test on both sides of the criterion

In H$_3$N–AlH$_3$ the inequality is satisfied by a wide margin, so the molecule cannot show what happens when it fails. A model with an adjustable acceptor can. Two electrons move in one dimension with the one-electron potential

$$v(x)=-\frac{2}{\sqrt{x^2+1}}-\frac{U}{\cosh^2(x-R)}$$

and the repulsion $1/\sqrt{(x_1-x_2)^2+1}$. The first well is a donor that is neutral with two electrons. The second is a neutral acceptor, which is empty at the start. The depth $U$ sets its affinity. The Schrödinger equation is solved on a grid with spacing 0.4 bohr, for the separate fragments and for the whole system. The decimals given below belong to this grid and are not converged values for continuous space. They can be compared with each other because each well is sampled at the same points in both calculations.

The donor alone has energy $-2.24302$ hartree and its cation $-1.48715$ hartree, so $I=0.75587$ hartree. Three acceptors were tested.

For the weak acceptor, $A_e=0.20000$ hartree. At $R=16$ bohr the energy equals that of the neutral donor to the printed accuracy, and no charge has moved. The next state lies 0.42 hartree higher, so the ground state is isolated, as a closed-shell limit should be.

For the strong acceptor, $A_e=0.80587$ hartree and $I-A_e=-0.0500$ hartree. At 16 bohr the prediction is

$$-0.0500-\frac1{16}=-0.1125\ \text{hartree}.$$

The full calculation gives $-0.11238$ hartree and one transferred electron. The next state is degenerate with the ground state to numerical precision, as expected for two unpaired spins far apart. On further separation only the part $-1/R$ of the energy disappears. The remaining $-0.0500$ hartree keeps the ion pair lowest, so the fragments end as ions, as the criterion predicts for the reversed inequality.

The third acceptor has $I-A_e=0.0950$ hartree, which places the crossing at $R_c=10.53$ bohr. At 9.6 bohr the calculated charge transfer is 0.9996 electron, and at 11.6 bohr it is zero to four decimals. The ground state changes character between these two distances, as predicted, and ends neutral.

The ionic energies deviate slightly from the point-charge formula. The reason can be found by expanding the interaction. Let $x$ be the displacement of the donor electron from its well and $y$ that of the acceptor electron. Both averages vanish by symmetry in the isolated wells. Using $1/\sqrt{s^2+1}\simeq1/s-1/(2s^3)$, the averaged interaction is

$$\begin{aligned}
&-2\left[\frac1R+\frac{\langle y^2\rangle-\frac12}{R^3}\right]
+\left[\frac1R+\frac{\langle x^2\rangle+\langle y^2\rangle-\frac12}{R^3}\right]\\
&\qquad=-\frac1R+\frac{\langle x^2\rangle-\langle y^2\rangle+\frac12}{R^3}.
\end{aligned}$$

The first correction is of order $1/R^3$. At 8.0 bohr the calculation gives $-0.02947$ hartree and the point-charge formula $-0.03000$ hartree. The difference is 0.00053 hartree. The $1/R^3$ term alone does not explain it: with $\langle x^2\rangle=0.664$ and $\langle y^2\rangle=0.660$ bohr$^2$ it gives 0.00098 hartree. Each ion also polarises the other, which lowers the energy by a term of order $1/R^4$. At this distance that term is about 0.00045 hartree, and the two together give the difference. Higher terms are smaller and nearly cancel here. In molecules without such symmetry, an ion can also interact with the dipole of its partner, and the first correction is then of order $1/R^2$.

A transfer of both electrons is unfavourable in the third case as well. Dropping their repulsion bounds the energy of the doubly charged acceptor from below by $-2\times0.66087$ hartree. The transfer costs at least

$$2.24302-1.32174=0.92128\ \text{hartree},$$

well above the 0.0950 hartree for a single electron. The cost of 1.6506 hartree in the printed output is larger because it includes the repulsion. It does not change when the grid is shrunk from $\pm20$ to $\pm12$ bohr, so it belongs to a state localised at the well. That state, at $-0.5924$ hartree, lies above the singly charged acceptor, so the second electron is not bound. If it is allowed to leave, as the convention requires, the cost is $2.24302-0.66087=1.58215$ hartree.

## The fragments of H$_3$N–AlH$_3$

This adduct is the smallest model of the ammonia adducts of aluminium precursors. Its geometry and those of its neutral and singly charged fragments are relaxed at the Hartree–Fock level with the 6-31+G* basis, keeping threefold symmetry. The energies are second-order Møller–Plesset (MP2) energies with frozen cores, with aug-cc-pVDZ on N and Al and cc-pVDZ on H. They are results of this level, with its remaining correlation and basis errors.

From the total energies in hartree,

$$I=-56.032585+56.402007=0.369422,$$

$$A_e=-243.709237+243.713691=0.004454 .$$

These are 10.05 eV and 0.12 eV. The cost of forming the separated ions is

$$I-A_e=10.052-0.121=9.931\ \text{eV},$$

or 958 kJ/mol. Hartree–Fock gives a negative affinity of $-0.105$ eV in this basis. By the convention above it is replaced by zero, and the cost is then 8.64 eV. Correlation changes the number by 1.30 eV and leaves the order of the channels unchanged. The values are not converged with the basis. Diffuse functions on H raise the MP2 affinity to 0.19 eV and lower the cost to 9.87 eV; aug-cc-pVTZ on N and Al with cc-pVTZ on H gives $I=10.23$ eV, $A_e=0.20$ eV and a cost of 10.03 eV. The cost thus moves by about 0.1 eV with the basis.

The crossing distance follows from $e^2/(4\pi\varepsilon_0)=14.40$ eV Å:

$$R_c=\frac{14.40}{9.931}\ \text{Å}=1.45\ \text{Å}.$$

The Al–N bond is 2.10 Å long. A point-charge estimate is not quantitative at 1.45 Å, but it gives no crossing outside the bond.

The added conditions can be examined in the same way. The second ionisation of NH$_3$, calculated for a singlet dication at the cation geometry, costs 23.67 eV and exceeds the first. The second affinity of AlH$_3$ is $-3.80$ eV in the finite basis, so the second electron is not bound and its affinity is set to zero. Moving two electrons then costs about $10.05+23.67-0.12=33.6$ eV.

For the reverse transfer, the vertical ionisation energy of AlH$_3$ is 11.27 eV, and NH$_3$ does not bind an extra electron at this level. The cost is about 11.3 eV before the cation relaxes. Relaxation is large: at the same level AlH$^+$ + H$_2$ lies only about 9.2 eV above AlH$_3$, so the relaxed reverse channel, with a free electron, costs no more than this and lies below the 9.93 eV of NH$_3^+$ + AlH$_3^-$. It remains far above the neutral pair. The vertical triplet states lie 6.64 eV above the singlet in NH$_3$ and 5.30 eV above it in AlH$_3$. Diffuse functions on H lower the NH$_3$ value to 6.27 eV. The relaxed triplet structures were not calculated. Relaxation can recover a good part of these amounts, since NH$_2$ + H and AlH$_2$ + H, which can couple to a triplet, lie about 4.8 and 3.5 eV above the singlets, but it would have to recover all of them to change the ground state.

## Stretching the bond

The table gives the MP2 energy relative to separated NH$_3$ and AlH$_3$, and the charge moved to AlH$_3$. At the two larger distances the fragments have their own relaxed geometries. The charge comes from a meta-Löwdin population analysis of the Hartree–Fock density, and its value at the bond length depends on that choice.

| $R$ (Å) | Energy (eV) | Charge moved ($e$) |
|---:|---:|---:|
| 2.10 | −1.19 | 0.27 |
| 4.00 | −0.16 | 0.02 |
| 20.00 | 0.00 | 0.00 |

The electronic bond energy is 1.19 eV, or 115 kJ/mol. It omits zero-point, thermal and basis-superposition corrections. This analysis assigns about a quarter of an electron to AlH$_3$ at the bond length; another analysis can give a very different share. The assigned charge goes to zero as the bond is stretched.

## What one determinant can describe

The restricted Hartree–Fock energy at 20 Å differs from the sum for the neutral fragments by 0.0002 eV. The agreement follows from the structure of the limit. Let the doubly occupied orbitals be localised on D or on A. The exchange integrals between the groups vanish with the overlap. Each pair of orbitals on different fragments contributes $4J_{ij}\simeq4/R$ to the electron repulsion. There are $(N_D/2)(N_A/2)$ such pairs, giving $N_DN_A/R$. This cancels against the other charge–charge terms, because the fragments are neutral. The determinant then has the sum of the fragment energies.

The covalent case behaves differently. Put two electrons in the bonding orbital $(a+b)/\sqrt2$ of two equivalent fragments, at a distance where the overlap is negligible. Their spatial function is

$$\tfrac12\,[aa+bb]+\tfrac12\,[ab+ba],$$

where the first letter refers to electron 1. The four terms have equal weight, so half of the total weight lies on ion pairs. If these cost energy, this determinant ends above the neutral radicals.

For a dative bond with $I>A_e$ and closed-shell singlet fragments, a restricted reference therefore has the right limit, provided that moving charge to the acceptor also costs energy at the Hartree–Fock level. When $I-A_e$ is small, this must be checked separately, because Hartree–Fock does not reproduce $I$ and $A_e$ exactly. For $I<A_e$, the singlet limit is $ab+ba$, with the two orbitals on different fragments. It needs two determinants, and a restricted closed-shell reference is unsuitable. The correct limit does not by itself guarantee accurate energies at intermediate distances.

Approximate density functionals need one more check. The exact energy for a fractional transfer $\delta$ between 0 and 1 is the straight line $\delta(I-A_e)$, since it comes from mixing two channels. A simple model of a functional that bends this line downwards is

$$F(\delta)=\delta(I-A_e)-c\,\delta(1-\delta),\qquad c>0 .$$

Its slope at $\delta=0$ is $I-A_e-c$. If $c>I-A_e$, the minimum lies at

$$\delta=\frac12-\frac{I-A_e}{2c},$$

and the separated fragments carry a false fractional charge. Within this model a large $I-A_e$ protects against the error. For a strong donor with a strong acceptor, the fragment charges at large distance should be inspected.

## The real precursor and its surroundings

In the vapour growth of AlN, the acceptor can be trimethylaluminium, with methyl groups where the model has hydrogen. Their effect on $I-A_e$ was not calculated, but it would have to approach 10 eV to reverse the order. The assumption that the real process breaks is that all nuclei stay with their fragments: the adduct of trimethylaluminium and ammonia can lose methane and form an Al–N bond of another kind. The criterion applies to cleavage of the dative bond and does not say whether cleavage or methane loss is faster.

Temperature does not open the ionic channel. At 1300 K, a rough growth temperature, $k_BT=0.112$ eV. The Boltzmann factor for 9.93 eV is about $3\times10^{-39}$, without the spin and vibrational factors. For the relaxed reverse channel near 9.2 eV it is of order $10^{-36}$, before the translational factor of the free electron. Harmonic zero-point energy, calculated with Hartree–Fock frequencies in the 6-31+G* basis, lowers the cost of the ions by about 0.12 eV, to 9.81 eV.

A polar medium has a larger effect. In the Born model, an ion of charge $e$ and radius $a$ is stabilised by

$$\frac{e^2}{8\pi\varepsilon_0a}\left(1-\frac1\varepsilon\right),$$

where $\varepsilon$ is the relative permittivity. For two ions with a chosen radius of 2.5 Å, the largest value, reached as $\varepsilon\to\infty$, is

$$2\times\frac{14.40}{2\times2.5}\ \text{eV}=5.76\ \text{eV}.$$

The ions then still lie about 4 eV above the neutral pair. The estimate depends on the radius and leaves out the solvation of the neutral fragments and specific bonding to the solvent. For a pair with a gas-phase difference of a few electronvolts, the same stabilisation could reverse the order, and $I$ and $A_e$ would have to be replaced by values for the medium.

The numerical output printed below gives the energies in full.

## Values computed for the example and the checks

```
GRID MODEL (atomic units)
donor energy -2.24302, cation -1.48715 hartree
donor ionisation energy I = 0.75587 hartree
weak acceptor: depth 0.5144, Ae 0.20000, I-Ae 0.5559 hartree
  R 16.0 bohr: E-E0 0.00000, predicted 0.00000, moved 0.0000 e, next level +4.2e-01
near acceptor: depth 1.2294, Ae 0.66087, I-Ae 0.0950 hartree
  predicted crossing 1/(I-Ae) = 10.53 bohr
  cost of moving two electrons 1.6506 hartree
  R  8.0 bohr: E-E0 -0.02947, predicted -0.03000, moved 0.9987 e, next level +2.5e-05
  R  9.6 bohr: E-E0 -0.00881, predicted -0.00917, moved 0.9996 e, next level +2.8e-06
  R 11.6 bohr: E-E0 -0.00000, predicted 0.00000, moved 0.0000 e, next level +9.0e-03
  R 16.0 bohr: E-E0 0.00000, predicted 0.00000, moved 0.0000 e, next level +3.3e-02
strong acceptor: depth 1.4329, Ae 0.80587, I-Ae -0.0500 hartree
  R 16.0 bohr: E-E0 -0.11238, predicted -0.11250, moved 1.0000 e, next level +8.0e-15
H3N-AlH3, index HF or MP2
MP2 energies NH3 -56.402007, AlH3 -243.709237 hartree
MP2 NH3(+) -56.032585, AlH3(-) -243.713691 hartree
I(NH3) adiabatic: HF 8.635, MP2 10.052 eV
Ae(AlH3) adiabatic: HF -0.105, MP2 0.121 eV
I-max(Ae,0): HF 8.635, MP2 9.931 eV = 958 kJ/mol
second ionisation of NH3 (at cation geometry) 23.67 eV
second affinity of AlH3 (finite basis) -3.80 eV
vertical I(AlH3) 11.27 eV
vertical Ae(NH3) (finite basis) -2.25 eV
vertical triplet: NH3 6.64, AlH3 5.30 eV
Al-N bond length 2.101 angstrom
R  2.101 A: E-E(NH3)-E(AlH3) HF -1.0722, MP2 -1.1935 eV, moved 0.2705 e
R  4.000 A: E-E(NH3)-E(AlH3) HF -0.1397, MP2 -0.1615 eV, moved 0.0215 e
R 20.000 A: E-E(NH3)-E(AlH3) HF -0.0002, MP2 -0.0001 eV, moved -0.0000 e
electronic bond energy 1.193 eV = 115.2 kJ/mol
point-charge crossing distance 1.45 angstrom
CH3(+)+CH3(-) above 2 CH3 (vertical) 9.85 eV
correlation shift of the gap 1.296 eV
zero-point shift of the gap -0.117 eV
kT at 1300 K: 0.1120 eV; log10 exp(-gap/kT) = -38.5
largest Born stabilisation, ion radius 2.5 A: 5.76 eV
```
